# Plateau and zero-current hysteresis in a regular-solution electrode: test program

```python
"""Regular-solution electrode: equilibrium plateau and zero-current hysteresis.

Result under test: with free energy per site
    g(x) = Omega x(1-x) + kT [x ln x + (1-x) ln(1-x)]      (mu0 = 0)
an equilibrium plateau exists only for Omega > 2 kT, and many uniform particles
that share ions fill one by one, with a gap between insertion and extraction of
    gap = 2 Omega s - 4 kT artanh(s),   s = sqrt(1 - 2 kT/Omega)
at vanishing current, if thermal escape over the barrier is too slow to matter.
x: filled fraction of a particle; X: mean filling of all particles;
mu: ion chemical potential; lam: common reservoir potential; energies in eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

temperature = 300.0
kT = constants.k * temperature / constants.e
omega = 0.10


def g(x, om=omega):
    return om * x * (1 - x) + kT * (x * np.log(x) + (1 - x) * np.log(1 - x))


def mu(x, om=omega):
    return om * (1 - 2 * x) + kT * np.log(x / (1 - x))


def curvature(x):
    return kT / (x * (1 - x)) - 2 * omega


def mu_from_g(x, om=omega):
    """Derivative of g by the complex-step method."""
    return np.imag(g(x + 1e-30j, om)) / 1e-30


def gap_formula(om):
    s_value = np.sqrt(1 - 2 * kT / om)
    return 2 * om * s_value - 4 * kT * np.arctanh(s_value)


def binodal(om):
    m = brentq(lambda q: q - np.tanh(om * q / (2 * kT)), 1e-3, 1.0)
    return (1 - m) / 2


# ---- Plateau: lower convex hull of g against the threshold and tangent formula
def longest_hull_edge(om, points=2000):
    xs_grid = np.arange(1, points) / points
    values = g(xs_grid, om)
    hull = []
    for p in zip(xs_grid, values):
        while len(hull) > 1:
            (x1, y1), (x2, y2) = hull[-2], hull[-1]
            if (x2 - x1) * (p[1] - y1) - (y2 - y1) * (p[0] - x1) <= 0:
                hull.pop()
            else:
                break
        hull.append(p)
    hx = np.array([p[0] for p in hull])
    i = np.argmax(np.diff(hx))
    return hx[i], hx[i + 1]


for ratio in (1.5, 1.9):
    left, right = longest_hull_edge(ratio * kT)
    assert right - left < 1.5 / 2000
for ratio in (2.1, 3.0, omega / kT):
    left, right = longest_hull_edge(ratio * kT)
    assert abs(left - binodal(ratio * kT)) < 2 / 2000
    assert abs(right - 1 + binodal(ratio * kT)) < 2 / 2000

# ---- Exact state sum of a lattice gas with equal attraction between all pairs
x_b = binodal(omega)
sites = 2000
n = np.arange(sites + 1)
pair_energy = -2 * omega / sites
energy = omega * (1 - 1 / sites) * n + pair_energy * n * (n - 1) / 2
log_states = gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
free = energy - kT * log_states


def mean_filling(potential):
    exponent = -(free - potential * n) / kT
    weight = np.exp(exponent - exponent.max())
    return (weight * n).sum() / weight.sum() / sites


fill_below = mean_filling(-10 * kT / sites)
fill_above = mean_filling(10 * kT / sites)
assert abs(fill_below - x_b) < 0.002 and abs(fill_above - 1 + x_b) < 0.002
barrier_site = g(0.5) - g(x_b)
barrier_count = (free[sites // 2] - free.min()) / sites
assert abs(barrier_count / barrier_site - 1) < 0.01

# ---- Spinodal and gap: numerical extremum of dg/dx against the closed formula
s = np.sqrt(1 - 2 * kT / omega)
x_s = (1 - s) / 2
mu_s = mu(x_s)
gap = gap_formula(omega)


def numerical_gap(om):
    top = minimize_scalar(lambda x: -mu_from_g(x, om), bounds=(1e-3, 0.5),
                          method="bounded", options={"xatol": 1e-10})
    low = minimize_scalar(lambda x: mu_from_g(x, om), bounds=(0.5, 0.999),
                          method="bounded", options={"xatol": 1e-10})
    return -top.fun - low.fun, top.x


gap_numeric, x_s_numeric = numerical_gap(omega)
assert abs(gap_numeric / gap - 1) < 1e-8 and abs(x_s_numeric - x_s) < 1e-5
s_small = 0.05
om_small = 2 * kT / (1 - s_small**2)
near_threshold = 4 * om_small * s_small**3 / 3
assert abs(numerical_gap(om_small)[0] / near_threshold - 1) < 2e-3


def rich_at(potential):
    return brentq(lambda x: mu(x) - potential, 1 - x_s, 1 - 1e-12, xtol=1e-15)


x_r = rich_at(mu_s)
jump = x_r - x_s

# ---- Stability at fixed total filling: eigenvalues against the curvature rule
single_middle_outcomes = set()
for level in (0.3 * mu_s, 0.99 * mu_s):
    poor = brentq(lambda x: mu(x) - level, 1e-9, x_s)
    middle = brentq(lambda x: mu(x) - level, x_s, 1 - x_s)
    h_poor, h_mid, h_rich = map(curvature, (poor, middle, rich_at(level)))
    for a in range(6):
        for b in range(3):
            for c in range(4):
                if a + b + c < 2:
                    continue
                h = np.array([h_poor] * a + [h_mid] * b + [h_rich] * c)
                basis = null_space(np.ones((1, len(h))))
                lowest = np.linalg.eigvalsh(basis.T @ np.diag(h) @ basis)[0]
                rule = b == 0 or (b == 1 and np.sum(1 / h) < 0)
                assert (lowest > 0) == rule
                if b == 1:
                    single_middle_outcomes.add(bool(rule))
assert single_middle_outcomes == {True, False}

# ---- First drop of the potential when one of N particles crosses over
a_fold = 2 * omega**2 * s / kT
drops = {}
for number, tolerance in ((100, 0.10), (1000, 0.01)):
    x_after = brentq(lambda x: (number - 1) * x + rich_at(mu(x)) - number * x_s,
                     0.5 * x_s, x_s * (1 - 1e-9), xtol=1e-15)
    drops[number] = mu_s - mu(x_after)
    assert abs(drops[number] / (a_fold * (jump / number)**2) - 1) < tolerance

# ---- Quasi-static filling sequence, one particle after another
poor_x = np.geomspace(1e-6, x_s, 40001)
poor_mu = mu(poor_x)
rich_x, rich_mu = 1 - poor_x[::-1], -poor_mu[::-1]


def insertion_curve(X_values, offsets):
    """Reservoir potential on insertion; offsets are site energies, ascending."""
    number = len(offsets)

    def filling(lam, k):
        filled = np.interp(lam - offsets[:k], rich_mu, rich_x).sum()
        waiting = np.interp(lam - offsets[k:], poor_mu, poor_x).sum()
        return (filled + waiting) / number

    tops = [filling(mu_s + offsets[k], k) for k in range(number)]
    result = []
    for X in X_values:
        k = int(np.searchsorted(tops, X))
        high = mu_s + offsets[k] if k < number else rich_mu[-1]
        low = -mu_s + offsets[k - 1] if k > 0 else poor_mu[0]
        result.append(brentq(lambda lam: filling(lam, k) - X, low, high))
    return np.array(result)


window = np.linspace(0.4, 0.6, 401)
# Extraction mirrors insertion (x -> 1-x, mu -> -mu), so the gap is twice the mean.
gap_static = {N: 2 * insertion_curve(window, np.zeros(N)).mean()
              for N in (20, 100, 1000)}
assert gap_static[20] < gap_static[100] < gap_static[1000] < gap * (1 + 1e-6)
assert abs(gap_static[1000] / gap - 1) < 0.002

# ---- Heat per cycle: loop area of the sequence against free energy lost in jumps
heat = 2 * (mu_s * jump - (g(x_r) - g(x_s)))
X_loop = np.linspace(0.005, 0.995, 2001)
loop_area = 2 * trapezoid(insertion_curve(X_loop, np.zeros(1000)), X_loop)
assert abs(loop_area / heat - 1) < 0.01


# ---- Time integration: dx_i/dt = x_i(1-x_i)(lam - mu_i)/kT, mean filling rate set
def run(w, offsets_kT, rate):
    """w = Omega/kT; rate = d(mean filling)/dt, positive for insertion."""
    number = len(offsets_kT)

    def parts(y):
        x = 1 / (1 + np.exp(-y))
        m = x * (1 - x)
        potential = y + w * (1 - 2 * x) + offsets_kT
        lam = (number * rate + m @ potential) / m.sum()
        return x, m, potential, lam

    def rhs(t, y):
        x, m, potential, lam = parts(y)
        return lam - potential

    def jacobian(t, y):
        x, m, potential, lam = parts(y)
        slope = 1 - 2 * w * m
        dm = m * (1 - 2 * x)
        dlam = (dm * (potential - lam) + m * slope) / m.sum()
        return np.tile(dlam, (number, 1)) - np.diag(slope)

    start = 0.03 if rate > 0 else 0.97
    y0 = np.full(number, np.log(start / (1 - start)))
    # The step limit keeps the implicit method from damping real instabilities.
    solution = solve_ivp(rhs, (0, 0.94 / abs(rate)), y0, method="BDF",
                         jac=jacobian, rtol=1e-5, atol=1e-7,
                         max_step=min(30.0, 0.002 / abs(rate)))
    assert solution.success
    x_all = 1 / (1 + np.exp(-solution.y))
    lam_all = np.array([parts(y)[3] for y in solution.y.T])
    X = x_all.mean(axis=0)
    order = np.argsort(X)
    mean_lam = np.interp(window, X[order], lam_all[order]).mean()
    crossing = int(((x_all > 0.3) & (x_all < 0.7)).sum(axis=0).max())
    return mean_lam * kT, crossing


def dynamic_gap(w, offsets_kT, rate):
    up, crossing_up = run(w, offsets_kT, rate)
    down, crossing_down = run(w, offsets_kT, -rate)
    return up - down, max(crossing_up, crossing_down)


count = 20
spread = 0.001
offsets = np.linspace(-spread / 2, spread / 2, count)
rates = (1e-3, 1e-4, 1e-5)
dynamic = [dynamic_gap(omega / kT, offsets / kT, r) for r in rates]
gap_sequence = 2 * insertion_curve(window, offsets).mean()
assert dynamic[0][0] > dynamic[1][0] > dynamic[2][0]
# The finite rate delays each crossing a little, hence a tolerance of 5 percent.
assert abs(dynamic[2][0] / gap_sequence - 1) < 0.05
assert dynamic[2][1] == 1
gap_one = dynamic_gap(omega / kT, np.zeros(1), 1e-4)[0]
gap_weak = dynamic_gap(1.5, offsets / kT, 1e-4)[0]
assert abs(gap_one) < 0.01 * gap and abs(gap_weak) < 0.01 * gap

# ---- Barrier close to the spinodal and thermal rounding of the gap


def barrier_below_spinodal(eps):
    level = mu_s - eps
    lower = brentq(lambda x: mu(x) - level, 1e-9, x_s, xtol=1e-15)
    upper = brentq(lambda x: mu(x) - level, x_s, 0.5, xtol=1e-15)
    return g(upper) - g(lower) - level * (upper - lower)


eps_test = 1e-4
barrier_law = 4 * eps_test**1.5 / (3 * np.sqrt(a_fold))
assert abs(barrier_below_spinodal(eps_test) / barrier_law - 1) < 0.03
particle_sites = 1e6
barrier_needed = 40 * kT
rounding = (3 * barrier_needed * np.sqrt(a_fold) / (4 * particle_sites))**(2 / 3)
assert abs(particle_sites * barrier_below_spinodal(rounding)
           / barrier_needed - 1) < 0.03

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"interaction Omega: {omega:.2f} eV")
print(f"threshold 2kT: {2 * kT:.6f} eV")
print(f"ratio Omega/kT: {omega / kT:.4f}")
print(f"plateau ends (equilibrium): {x_b:.4f} and {1 - x_b:.4f}")
print(f"lattice sum, sites: {sites}")
print(f"lattice sum, filling at mu = -10kT/M: {fill_below:.4f}")
print(f"lattice sum, filling at mu = +10kT/M: {fill_above:.4f}")
print(f"spinodal parameter s: {s:.5f}")
print(f"artanh(s): {np.arctanh(s):.5f}")
print(f"spinodal fillings: {x_s:.4f} and {1 - x_s:.4f}")
print(f"insertion potential mu_s: {mu_s:.5f} eV")
print(f"extraction potential: {mu(1 - x_s):.5f} eV")
print(f"zero-current gap, formula: {gap:.5f} eV")
print(f"zero-current voltage gap: {1000 * gap:.2f} mV")
print(f"zero-current gap, numerical extrema: {gap_numeric:.5f} eV")
print(f"near-threshold law (4/3) Omega s^3 here: {4*omega*s**3/3:.5f} eV")
print(f"rich filling at mu_s: {x_r:.4f}")
print(f"composition jump: {jump:.4f}")
for number, drop in drops.items():
    print(f"first drop, N = {number}: {drop:.3e} eV, "
          f"law {a_fold * (jump / number)**2:.3e} eV")
for number, value in gap_static.items():
    print(f"quasi-static mean gap, N = {number}: {value:.5f} eV")
print("mean gaps are taken over total filling 0.4 to 0.6")
print(f"time integration: N = {count}, site-energy spread {spread:.3f} eV")
for r, (value, crossing) in zip(rates, dynamic):
    print(f"rate {r:.0e} per time unit: gap {value:.5f} eV, "
          f"most particles crossing at once {crossing}")
print(f"quasi-static gap, same 20 particles: {gap_sequence:.5f} eV")
print(f"control, one particle, rate 1e-4: gap {gap_one:.2e} eV")
print(f"control, Omega = 1.5kT, N = 20, rate 1e-4: gap {gap_weak:.2e} eV")
print(f"heat per site and cycle, jumps: {heat:.5f} eV")
print(f"heat per site and cycle, loop area N = 1000: {loop_area:.5f} eV")
print(f"barrier per site at mu0: {barrier_site:.6f} eV")
print(f"barrier per site at mu0, lattice sum: {barrier_count:.6f} eV")
print(f"sites for 40kT at mu0, large-M estimate: {barrier_needed/barrier_site:.0f}")
print(f"fold coefficient a: {a_fold:.4f} eV")
print(f"escape shift, uniform path only, 1e6 sites, barrier 40kT: {rounding:.2e} eV")
print("all tests passed")
```

Running it gives:

```
temperature: 300 K
thermal energy kT: 0.025852 eV
interaction Omega: 0.10 eV
threshold 2kT: 0.051704 eV
ratio Omega/kT: 3.8682
plateau ends (equilibrium): 0.0247 and 0.9753
lattice sum, sites: 2000
lattice sum, filling at mu = -10kT/M: 0.0247
lattice sum, filling at mu = +10kT/M: 0.9753
spinodal parameter s: 0.69495
artanh(s): 0.85747
spinodal fillings: 0.1525 and 0.8475
insertion potential mu_s: 0.02516 eV
extraction potential: -0.02516 eV
zero-current gap, formula: 0.05032 eV
zero-current voltage gap: 50.32 mV
zero-current gap, numerical extrema: 0.05032 eV
near-threshold law (4/3) Omega s^3 here: 0.04475 eV
rich filling at mu_s: 0.9916
composition jump: 0.8391
first drop, N = 100: 4.018e-05 eV, law 3.786e-05 eV
first drop, N = 1000: 3.808e-07 eV, law 3.786e-07 eV
quasi-static mean gap, N = 20: 0.04726 eV
quasi-static mean gap, N = 100: 0.05024 eV
quasi-static mean gap, N = 1000: 0.05032 eV
mean gaps are taken over total filling 0.4 to 0.6
time integration: N = 20, site-energy spread 0.001 eV
rate 1e-03 per time unit: gap 0.04946 eV, most particles crossing at once 1
rate 1e-04 per time unit: gap 0.04615 eV, most particles crossing at once 1
rate 1e-05 per time unit: gap 0.04468 eV, most particles crossing at once 1
quasi-static gap, same 20 particles: 0.04429 eV
control, one particle, rate 1e-4: gap 2.10e-05 eV
control, Omega = 1.5kT, N = 20, rate 1e-4: gap 2.10e-05 eV
heat per site and cycle, jumps: 0.04684 eV
heat per site and cycle, loop area N = 1000: 0.04681 eV
barrier per site at mu0: 0.007666 eV
barrier per site at mu0, lattice sum: 0.007681 eV
sites for 40kT at mu0, large-M estimate: 135
fold coefficient a: 0.5376 eV
escape shift, uniform path only, 1e6 sites, barrier 40kT: 6.86e-05 eV
all tests passed
```
